# Does a larger supercell make the polarisation branch easier to choose?: a numerical check

```python
"""
Result under test: in a cubic supercell of side L = N*a the Berry-phase
polarisation is known modulo f*e/L^2 and the cell dipole modulo f*e*L.
A UNIFORM distortion has a fixed polarisation change, so the number of quanta
it crosses grows as N^2: a larger cell makes branch selection harder.
A LOCAL distortion (one ion) crosses a fraction of a quantum falling as 1/L.

Symbols: a primitive cube side, N repeats per side, f electrons per orbital
state, e elementary charge. Model: cation orbital A at height 0, anion orbital
B at height a/2 + shift, two electrons per primitive cell. The A core has
charge +2e and stays fixed; the B core is neutral.
A "turn" is a Berry phase divided by 2*pi, i.e. (sum of electron centres)/L.
Lengths are in nm, energies in eV, dipoles in e nm.
"""
import numpy as np
from scipy import constants as const

A_LAT = 0.40          # primitive cube side, nm
HALF_SPLIT = 1.5      # half the A-B level splitting, eV
HOP_Z = 1.0           # A-B hopping at the midpoint, eV
HOP_PLANE = 0.1       # in-plane hopping, eV
DECAY = 20.0          # exponential sensitivity of A-B hopping, 1/nm
U_MAX = 0.014         # anion displacement at either end of the path, nm
F_OCC = 2             # paired spins
MESH_PERP, MESH_Z = 12, 24     # k mesh referred to the primitive cell
N_STEPS = 12
SIZES = (1, 2, 3, 4)
TO_UC = const.e / 1e-18 * 100  # e/nm^2 expressed in uC/cm2


def wrap(x):
    """Nearest representative modulo one."""
    return x - np.round(x)


def supercell_turn(n, shift, n_perp, n_z, level=None, log_bond=None):
    """Electron-centre sum over L, modulo one, and the band gap.
    shift, level, log_bond are arrays of shape (n, n, n), one entry per cell."""
    level = np.full((n, n, n), HALF_SPLIT) if level is None else level
    log_bond = DECAY * shift if log_bond is None else log_bond
    cells = np.arange(n**3).reshape(n, n, n)
    site_a, site_b = 2 * cells, 2 * cells + 1
    zero = np.zeros((n, n, n))
    bonds = [
        (site_a, site_b, zero, zero, A_LAT / 2 + shift,
         -HOP_Z * np.exp(-log_bond)),
        (site_b, np.roll(site_a, -1, 2), zero, zero, A_LAT / 2 - shift,
         -HOP_Z * np.exp(log_bond))]
    for axis in (0, 1):
        dx = zero + (A_LAT if axis == 0 else 0.0)
        dy = zero + (A_LAT if axis == 1 else 0.0)
        bonds.append((site_a, np.roll(site_a, -1, axis), dx, dy, zero,
                      zero - HOP_PLANE))
        bonds.append((site_b, np.roll(site_b, -1, axis), dx, dy,
                      np.roll(shift, -1, axis) - shift, zero + HOP_PLANE))
    start = np.concatenate([b[0].ravel() for b in bonds])
    end = np.concatenate([b[1].ravel() for b in bonds])
    vector = np.array([np.concatenate([b[c].ravel() for b in bonds])
                       for c in (2, 3, 4)])
    hop = np.concatenate([b[5].ravel() for b in bonds])
    dim = 2 * n**3
    onsite = np.zeros(dim)
    onsite[site_a], onsite[site_b] = level, -level
    height = np.zeros(dim)
    base = A_LAT * np.arange(n)[None, None, :] + zero
    height[site_a], height[site_b] = base, base + A_LAT / 2 + shift
    recip = 2 * np.pi / (n * A_LAT)
    turns, valence_top, conduction_bottom = [], -np.inf, np.inf
    for ix in range(n_perp):
        for iy in range(n_perp):
            k = np.zeros((n_z, 3))
            k[:, 0], k[:, 1] = recip * ix / n_perp, recip * iy / n_perp
            k[:, 2] = recip * np.arange(n_z) / n_z
            ham = np.zeros((n_z, dim, dim), complex)
            np.add.at(ham, (slice(None), start, end),
                      hop * np.exp(1j * (k @ vector)))
            ham = ham + ham.conj().transpose(0, 2, 1) + np.diag(onsite)
            energy, states = np.linalg.eigh(ham)
            valence_top = max(valence_top, energy[:, n**3 - 1].max())
            conduction_bottom = min(conduction_bottom, energy[:, n**3].min())
            occ = states[:, :, :n**3]
            following = np.roll(occ, -1, axis=0)
            following[-1] = np.exp(-1j * recip * height)[:, None] * occ[0]
            det = np.linalg.det(occ.conj().transpose(0, 2, 1) @ following)
            turns.append(-np.angle(np.prod(det / abs(det))) / (2 * np.pi))
    offset = wrap(np.array(turns) - turns[0])
    assert np.max(abs(offset)) < 0.25   # strings can be joined continuously
    return turns[0] + offset.mean(), conduction_bottom - valence_top


def uniform_turn(n, u, n_z=None):
    return supercell_turn(n, np.full((n, n, n), u), MESH_PERP // n,
                          n_z or MESH_Z // n)


def single_ion_turn(n, u):
    shift = np.zeros((n, n, n))
    shift[0, 0, 0] = u
    return supercell_turn(n, shift, MESH_PERP // n, MESH_Z // n)[0]


def rod_polarisation(u):
    """Polarisation (uC/cm2, up to a constant) from dipoles of open rods.
    The difference of two rod lengths removes the end contributions."""
    cosine = np.cos(2 * np.pi * np.arange(MESH_PERP) / MESH_PERP)
    sums, weight = np.unique(np.round(cosine[:, None] + cosine, 10),
                             return_counts=True)
    moment = []
    for cells in (20, 30):
        dim = 2 * cells
        off = np.tile([-HOP_Z * np.exp(-DECAY * u),
                       -HOP_Z * np.exp(DECAY * u)], cells)[:dim - 1]
        sign = np.tile([1.0, -1.0], cells)
        split = HALF_SPLIT - 2 * HOP_PLANE * sums
        ham = (np.diag(off, 1) + np.diag(off, -1)
               + split[:, None, None] * np.diag(sign))
        states = np.linalg.eigh(ham)[1][:, :, :cells]
        density = np.sum(states**2, axis=2)
        z = np.repeat(A_LAT * np.arange(cells), 2)
        z[1::2] += A_LAT / 2 + u
        electrons = np.average(density @ z, weights=weight)
        cores = np.sum(z[0::2])
        moment.append(F_OCC * (cores - electrons))
    return (moment[1] - moment[0]) / 10 / A_LAT**3 * TO_UC


# ---- true polarisation change, free of any branch ambiguity
path = np.linspace(U_MAX, -U_MAX, N_STEPS + 1)
rod = np.array([rod_polarisation(u) for u in path])
true_change = rod[-1] - rod[0]
fine = wrap(uniform_turn(1, path[-1], 96)[0] - uniform_turn(1, path[0], 96)[0])
fine_change = -F_OCC * fine / A_LAT**2 * TO_UC
assert abs(fine_change - true_change) < 0.05   # remaining k-mesh error

# ---- explicit supercells along the uniform path
rows, tracked_turns, gaps = [], {}, []
for n in SIZES:
    side = n * A_LAT
    quantum = F_OCC / side**2 * TO_UC
    data = [uniform_turn(n, u) for u in path]
    turns = np.array([d[0] for d in data])
    gaps.append(min(d[1] for d in data))
    total = np.sum(wrap(np.diff(turns)))
    tracked_turns[n] = total
    tracked = -total * quantum
    one_shot = -wrap(turns[-1] - turns[0]) * quantum
    # folding law and equality of the physical change for all sizes
    assert abs(wrap(turns[-1] - turns[0] - n**2 * tracked_turns[1])) < 1e-6
    assert abs(total - n**2 * tracked_turns[1]) < 1e-6
    assert abs(tracked - true_change) < 0.5    # coarse k mesh
    # end-point answer equals the rod value folded by the quantum
    assert abs(wrap((one_shot - true_change) / quantum)) * quantum < 0.5
    assert (abs(one_shot - tracked) < 1e-6) == (abs(true_change) < quantum / 2)
    needed = None
    for steps in (1, 2, 3, 4, 6, 12):
        stride = N_STEPS // steps
        found = np.sum(wrap(np.diff(turns[::stride])))
        success = abs(found - total) < 0.1
        predicted = np.max(abs(np.diff(rod[::stride]))) < quantum / 2
        assert success == predicted
        if success and needed is None:
            needed = steps
    rows.append((n, side, quantum, F_OCC * side, tracked,
                 tracked / TO_UC * side**3, abs(total), one_shot, needed))
assert max(gaps) - min(gaps) < 1e-8 and min(gaps) > 0.5
gap = min(gaps)

# ---- the quantum is physical: pump one column, then all four columns
pumped = []
for all_columns in (False, True):
    cycle = []
    for theta in np.linspace(0, 2 * np.pi, 121):
        level, bond = np.full((2, 2, 2), HALF_SPLIT), np.zeros((2, 2, 2))
        chosen = (slice(None),) * 3 if all_columns else (0, 0, slice(None))
        level[chosen] = HALF_SPLIT * np.cos(theta)
        bond[chosen] = 0.8 * np.sin(theta)
        turn, pump_gap = supercell_turn(2, np.zeros((2, 2, 2)), 1, 12,
                                        level, bond)
        assert pump_gap > 0.1
        cycle.append(turn)
    pumped.append(np.sum(wrap(np.diff(cycle))))
assert abs(abs(pumped[0]) - 1) < 1e-6
assert abs(pumped[1] - 4 * pumped[0]) < 1e-6

# ---- local distortion: one anion moves in an otherwise undistorted cell
local = []
for n in SIZES:
    change = wrap(single_ion_turn(n, -U_MAX) - single_ion_turn(n, U_MAX))
    local.append((n, -F_OCC * change * n * A_LAT, abs(change)))
assert abs(local[3][1] / local[2][1] - 1) < 0.05
assert abs(local[1][2] / local[3][2] - 2) < 0.1

# ---- Born charge, additivity at small displacement, and branch cure
small = 1e-4
uni = wrap(uniform_turn(2, small)[0] - uniform_turn(2, -small)[0])
one = wrap(single_ion_turn(2, small) - single_ion_turn(2, -small))
assert abs(uni / (8 * one) - 1) < 1e-3
born = -F_OCC * one * 2 * A_LAT / (2 * small)
estimate = born * (-2 * U_MAX) / A_LAT**3 * TO_UC
for row in rows:
    branch = np.round((estimate - row[7]) / row[2])
    assert abs(row[7] + branch * row[2] - row[4]) < 1e-6

# ---- size of neglected effects, with rough inputs
temperature, chi, field = 300.0, 200.0, 1e7      # K, none, V/m
big_side = SIZES[-1] * A_LAT
volume = (big_side * 1e-9)**3
thermal = np.sqrt(const.k * temperature * const.epsilon_0 * chi / volume)
grid = np.linspace(-1, 1, 20001)                 # C/m2
boltzmann = np.exp(-volume * grid**2
                   / (2 * const.epsilon_0 * chi * const.k * temperature))
sampled = np.sqrt(np.sum(grid**2 * boltzmann) / np.sum(boltzmann))
assert abs(sampled / thermal - 1) < 1e-6
strained = F_OCC / (big_side * 0.99)**2 * TO_UC
kt_ev = const.k * temperature / const.e

print(f"primitive side a = {A_LAT:.2f} nm; electrons per state f = {F_OCC}")
print(f"half level splitting = {HALF_SPLIT:.1f} eV; A-B hopping = {HOP_Z:.1f} eV")
print(f"in-plane hopping = {HOP_PLANE:.1f} eV; hopping decay = {DECAY:.0f} 1/nm")
print(f"anion path: {U_MAX:+.3f} nm to {-U_MAX:+.3f} nm in {N_STEPS} steps")
print(f"k mesh per primitive cell: {MESH_PERP} x {MESH_PERP} x {MESH_Z}")
print(f"smallest band gap on path = {gap:.3f} eV")
print(f"true change, open rods = {true_change:.3f} uC/cm2")
print(f"true change, open rods = {true_change / TO_UC:.4f} e/nm2")
print(f"Berry phase, 96 k points along z = {fine_change:.3f} uC/cm2")
print(f"k-mesh error of the supercell runs = {rows[0][4] - true_change:.3f} uC/cm2")
limit = np.sqrt(F_OCC * TO_UC / (2 * true_change))
print(f"largest safe side for end-point choice = {limit:.3f} nm")
for n, side, q, dq, dp, dd, ratio, shot, need in rows:
    print(f"N={n}: L = {side:.2f} nm; P quantum = {q:.2f} uC/cm2; "
          f"half = {q / 2:.2f} uC/cm2")
    print(f"  dipole quantum = {dq:.2f} e nm; dipole change = {dd:.4f} e nm")
    print(f"  tracked change = {dp:.3f} uC/cm2; quanta crossed = {ratio:.4f}")
    print(f"  end-point answer = {shot:.3f} uC/cm2; equal steps needed "
          f"(of 1,2,3,4,6,12) = {need}")
print(f"pump, N=2: one column {abs(pumped[0]):.3f} quanta; "
      f"all columns {abs(pumped[1]):.3f} quanta")
for n, dipole, fraction in local:
    print(f"one anion moved, N={n}: dipole change = {dipole:.4f} e nm; "
          f"quanta = {fraction:.4f}")
print(f"anion Born charge = {born:.3f} e")
print(f"linear Born-charge estimate = {estimate:.3f} uC/cm2")
print(f"rough inputs: T = {temperature:.0f} K; susceptibility = {chi:.0f}; "
      f"field = {field / 1e8:.1f} MV/cm")
print(f"thermal rms polarisation, N=4 = {thermal * 100:.2f} uC/cm2 "
      f"= {thermal * 100 / rows[-1][2]:.3f} quanta")
print(f"quantum shift, N=4, 1% in-plane contraction = "
      f"{strained - rows[-1][2]:.3f} uC/cm2")
print(f"field-induced polarisation = "
      f"{const.epsilon_0 * chi * field * 100:.2f} uC/cm2")
print(f"potential drop per primitive cell = {field * A_LAT * 1e-9:.4f} eV/e")
print(f"thermal carrier factor exp(-gap/2kT) = {np.exp(-gap / (2 * kt_ev)):.1e}")
print("all tests passed")
```

Running it gives:

```
primitive side a = 0.40 nm; electrons per state f = 2
half level splitting = 1.5 eV; A-B hopping = 1.0 eV
in-plane hopping = 0.1 eV; hopping decay = 20 1/nm
anion path: +0.014 nm to -0.014 nm in 12 steps
k mesh per primitive cell: 12 x 12 x 24
smallest band gap on path = 2.200 eV
true change, open rods = 28.789 uC/cm2
true change, open rods = 1.7969 e/nm2
Berry phase, 96 k points along z = 28.788 uC/cm2
k-mesh error of the supercell runs = -0.018 uC/cm2
largest safe side for end-point choice = 0.746 nm
N=1: L = 0.40 nm; P quantum = 200.27 uC/cm2; half = 100.14 uC/cm2
  dipole quantum = 0.80 e nm; dipole change = 0.1149 e nm
  tracked change = 28.772 uC/cm2; quanta crossed = 0.1437
  end-point answer = 28.772 uC/cm2; equal steps needed (of 1,2,3,4,6,12) = 1
N=2: L = 0.80 nm; P quantum = 50.07 uC/cm2; half = 25.03 uC/cm2
  dipole quantum = 1.60 e nm; dipole change = 0.9194 e nm
  tracked change = 28.772 uC/cm2; quanta crossed = 0.5747
  end-point answer = -21.296 uC/cm2; equal steps needed (of 1,2,3,4,6,12) = 2
N=3: L = 1.20 nm; P quantum = 22.25 uC/cm2; half = 11.13 uC/cm2
  dipole quantum = 2.40 e nm; dipole change = 3.1031 e nm
  tracked change = 28.772 uC/cm2; quanta crossed = 1.2930
  end-point answer = 6.519 uC/cm2; equal steps needed (of 1,2,3,4,6,12) = 3
N=4: L = 1.60 nm; P quantum = 12.52 uC/cm2; half = 6.26 uC/cm2
  dipole quantum = 3.20 e nm; dipole change = 7.3555 e nm
  tracked change = 28.772 uC/cm2; quanta crossed = 2.2986
  end-point answer = 3.738 uC/cm2; equal steps needed (of 1,2,3,4,6,12) = 6
pump, N=2: one column 1.000 quanta; all columns 4.000 quanta
one anion moved, N=1: dipole change = 0.1149 e nm; quanta = 0.1437
one anion moved, N=2: dipole change = 0.1166 e nm; quanta = 0.0729
one anion moved, N=3: dipole change = 0.1167 e nm; quanta = 0.0486
one anion moved, N=4: dipole change = 0.1167 e nm; quanta = 0.0365
anion Born charge = -4.193 e
linear Born-charge estimate = 29.391 uC/cm2
rough inputs: T = 300 K; susceptibility = 200; field = 0.1 MV/cm
thermal rms polarisation, N=4 = 4.23 uC/cm2 = 0.338 quanta
quantum shift, N=4, 1% in-plane contraction = 0.254 uC/cm2
field-induced polarisation = 1.77 uC/cm2
potential drop per primitive cell = 0.0040 eV/e
thermal carrier factor exp(-gap/2kT) = 3.3e-19
all tests passed
```
